# The Luttinger Hamiltonian, warped hole energies and the Dresselhaus-Kip-Kittel constant: verification in Python

```python
"""Result under test: the J=3/2 Luttinger hole Hamiltonian, in units hbar^2/2m0,
  H = (g1+5/2 g2)k^2 - 2 g2 sum_i ki^2 Ji^2 - 2 g3 sum_{i<j} ki kj (JiJj+JjJi),
has the doubly degenerate levels
  E = g1 k^2 -+ sqrt(4 g2^2 k^4 + 12 (g3^2-g2^2) f),
  f = kx^2 ky^2 + ky^2 kz^2 + kz^2 kx^2,
so the Dresselhaus-Kip-Kittel constant is C^2 = 12 (g3^2-g2^2).
g1, g2, g3: Luttinger parameters; J: spin-3/2 matrices; k: wavevector.
L, M, N: second-order constants of the p-like orbitals X, Y, Z (electron energy).
Numerical work uses eV and nm; hole energies are positive downwards."""
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(7)
H0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0 in eV nm^2

# ---------- exact symbolic algebra ----------
s3 = sp.sqrt(3)
Jplus = sp.Matrix([[0, s3, 0, 0], [0, 0, 2, 0], [0, 0, 0, s3], [0, 0, 0, 0]])
Jx = (Jplus + Jplus.T) / 2
Jy = (Jplus - Jplus.T) / (2 * sp.I)
Jz = sp.diag(sp.Rational(3, 2), sp.Rational(1, 2),
             -sp.Rational(1, 2), -sp.Rational(3, 2))
one4 = sp.eye(4)


def is_zero(matrix):
    return all(sp.expand(entry) == 0 for entry in matrix)


assert is_zero(Jx * Jy - Jy * Jx - sp.I * Jz)
Gam = [(Jy * Jz + Jz * Jy) / s3, (Jz * Jx + Jx * Jz) / s3,
       (Jx * Jy + Jy * Jx) / s3, (Jx**2 - Jy**2) / s3,
       Jz**2 - sp.Rational(5, 4) * one4]
for a in range(5):
    assert sp.expand(Gam[a].trace()) == 0
    for b in range(5):
        target = 2 * one4 if a == b else sp.zeros(4)
        assert is_zero(Gam[a] * Gam[b] + Gam[b] * Gam[a] - target)

kx, ky, kz, g1, g2, g3 = sp.symbols("kx ky kz g1 g2 g3", real=True)
ksq = kx**2 + ky**2 + kz**2
f_sym = kx**2 * ky**2 + ky**2 * kz**2 + kz**2 * kx**2
H_spin = ((g1 + sp.Rational(5, 2) * g2) * ksq * one4
          - 2 * g2 * (kx**2 * Jx**2 + ky**2 * Jy**2 + kz**2 * Jz**2)
          - 2 * g3 * (kx * ky * (Jx * Jy + Jy * Jx)
                      + ky * kz * (Jy * Jz + Jz * Jy)
                      + kz * kx * (Jz * Jx + Jx * Jz)))
d_sym = [s3 * ky * kz, s3 * kz * kx, s3 * kx * ky,
         s3 / 2 * (kx**2 - ky**2), (2 * kz**2 - kx**2 - ky**2) / 2]
H_gamma = g1 * ksq * one4
for a in range(5):
    H_gamma -= 2 * (g3 if a < 3 else g2) * d_sym[a] * Gam[a]
assert is_zero(H_spin - H_gamma)
assert sp.expand(sum(d**2 for d in d_sym[:3]) - 3 * f_sym) == 0
assert sp.expand(sum(d**2 for d in d_sym[3:]) - ksq**2 + 3 * f_sym) == 0
traceless = H_spin - g1 * ksq * one4
root_sq = 4 * g2**2 * ksq**2 + 12 * (g3**2 - g2**2) * f_sym
assert is_zero(traceless * traceless - root_sq * one4)

# ---------- numerical Luttinger matrix against the closed form ----------
J = np.array([np.array(m.tolist(), dtype=complex) for m in (Jx, Jy, Jz)])
JJ = np.einsum("iab,jbc->ijac", J, J)
JJ = (JJ + JJ.transpose(1, 0, 2, 3)) / 2


def luttinger_matrix(k, g):
    """Dimensionless Luttinger matrices for an (n,3) array k."""
    weight = -2 * g[2] * np.ones((3, 3)) + 2 * (g[2] - g[1]) * np.eye(3)
    k2 = np.sum(k**2, axis=1)
    return ((g[0] + 2.5 * g[1]) * k2[:, None, None] * np.eye(4)
            + np.einsum("ni,nj,ij,ijab->nab", k, k, weight, JJ))


def warp(k):
    q = np.asarray(k)**2
    return q[..., 0]*q[..., 1] + q[..., 1]*q[..., 2] + q[..., 2]*q[..., 0]


def closed_form(k, g):
    """Heavy and light hole energies in units hbar^2/2m0."""
    k = np.asarray(k)
    k2 = np.sum(k**2, axis=-1)
    root = np.sqrt(4*g[1]**2*k2**2 + 12*(g[2]**2 - g[1]**2)*warp(k))
    return np.stack([g[0]*k2 - root, g[0]*k2 + root], axis=-1)


def unit_vectors(n):
    v = rng.normal(size=(n, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


axes = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
directions = np.vstack([axes, unit_vectors(60)])
worst = 0.0
positive_count = 0
for _ in range(200):
    g = np.array([rng.uniform(0.5, 8), rng.uniform(-3, 3), rng.uniform(-3, 3)])
    levels = np.linalg.eigvalsh(luttinger_matrix(directions, g))
    expected = np.repeat(closed_form(directions, g), 2, axis=1)
    worst = max(worst, np.max(np.abs(levels - expected)))
    all_positive = bool(levels.min() > 0)
    assert all_positive == bool(g[0] > 2 * max(abs(g[1]), abs(g[2])))
    positive_count += all_positive
    half_gap = (levels[:, 3] - levels[:, 0]) / 2
    low, high = sorted([2 * abs(g[1]), 2 * abs(g[2])])
    assert half_gap.min() > low - 1e-10 and half_gap.max() < high + 1e-10
assert worst < 1e-6   # square root amplifies rounding when its argument is small
assert 0 < positive_count < 200

# in the four-band model (order k^2) the sign of g2 is visible in the states,
# not in the levels; the k^4 terms from the split-off band do depend on it
for sign, jz_squared in ((1, 9 / 4), (-1, 1 / 4)):
    vec = np.linalg.eigh(luttinger_matrix(np.array([[0, 0, 1.0]]),
                                          [13, 4 * sign, 5.5])[0])[1][:, :2]
    mean = np.trace(vec.conj().T @ J[2] @ J[2] @ vec).real / 2
    assert abs(mean - jz_squared) < 1e-10

# ---------- p-like orbitals with spin-orbit coupling ----------
eps = np.zeros((3, 3, 3))
for i in range(3):
    eps[i, (i + 1) % 3, (i + 2) % 3] = 1
    eps[i, (i + 2) % 3, (i + 1) % 3] = -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
l6 = np.array([np.kron(-1j * eps[i], np.eye(2)) for i in range(3)])
s6 = np.array([np.kron(np.eye(3), pauli[i] / 2) for i in range(3)])
l_dot_s = sum(l6[i] @ s6[i] for i in range(3))
proj = (l_dot_s + np.eye(6)) / 1.5                 # projector on J=3/2
assert np.allclose(proj @ proj, proj) and abs(np.trace(proj) - 4) < 1e-12
j6 = l6 + s6
for i in range(3):
    for j in range(3):
        left = (l6[i] @ l6[j] + l6[j] @ l6[i]) / 2
        right = (j6[i] @ j6[j] + j6[j] @ j6[i]) / 6 + (i == j) * np.eye(6) / 4
        assert np.allclose(proj @ left @ proj, proj @ right @ proj)


def orbital_constants(g):
    return np.array([-g[0] - 4*g[1], -g[0] + 2*g[1], -6*g[2]])


def multiband(k, lmn, delta, gap=None, ep=None):
    """Heavy and light hole energies (eV) of the 6-band or 8-band matrix.
    With a gap, lmn must exclude the conduction-band contribution."""
    k = np.asarray(k, float)
    Lc, Mc, Nc = lmn
    D = Nc * np.outer(k, k)
    np.fill_diagonal(D, Lc * k**2 + Mc * (k @ k - k**2))
    H = np.kron(H0 * D, np.eye(2)) + delta * (2 * l_dot_s - np.eye(6)) / 3
    if gap is not None:
        big = np.zeros((8, 8), complex)
        big[2:, 2:] = H
        big[:2, :2] = (gap + H0 * (k @ k)) * np.eye(2)
        coupling = np.kron(1j * np.sqrt(ep * H0) * k[None, :], np.eye(2))
        big[:2, 2:] = coupling
        big[2:, :2] = coupling.conj().T
        H = big
    e = np.linalg.eigvalsh(H)
    assert abs(e[5] - e[4]) < 1e-12 and abs(e[3] - e[2]) < 1e-12
    return np.array([-e[5], -e[3]])


# ---------- example: rough, rounded values in the regime of germanium ----------
gam = np.array([13.0, 4.0, 5.5])
delta_so, gap_cold, gap_warm, e_p = 0.30, 0.90, 0.80, 26.0     # eV
k_size = 0.2                                                   # 1/nm
lmn6 = orbital_constants(gam)
lmn8 = lmn6 + np.array([1, 0, 1]) * e_p / gap_cold
A = -gam[0]
B = 2 * abs(gam[1])
C2 = 12 * (gam[2]**2 - gam[1]**2)
assert abs(C2 - (lmn6[2]**2 - (lmn6[0] - lmn6[1])**2) / 3) < 1e-10

# constants recovered from the six-band and eight-band spectra at tiny k
k_tiny = 1e-3
sample = unit_vectors(60)
recovered = []
for options in ({}, {"gap": gap_cold, "ep": e_p}):
    lmn = lmn8 if options else lmn6
    E = np.array([multiband(k_tiny * n, lmn, delta_so, **options)
                  for n in sample]) / (H0 * k_tiny**2)
    y = ((E[:, 1] - E[:, 0]) / 2)**2
    slope, offset = np.polyfit(warp(sample), y, 1)
    assert np.max(np.abs(slope * warp(sample) + offset - y)) < 1e-2
    assert abs(slope / C2 - 1) < 1e-3 and abs(offset / B**2 - 1) < 1e-3
    assert np.max(np.abs(E.mean(axis=1) / gam[0] - 1)) < 1e-3
    recovered.append(slope)

# the error of the four-band form grows as the fourth power of k
general = np.array([1.0, 2.0, 2.0]) / 3
growth = []
for options in ({}, {"gap": gap_cold, "ep": e_p}):
    lmn = lmn8 if options else lmn6
    err = [np.linalg.norm(multiband(q * general, lmn, delta_so, **options)
                          - H0 * closed_form(q * general, gam))
           for q in (0.01, 0.02)]
    growth.append(err[1] / err[0])
    assert abs(growth[-1] - 16) < 0.3

# narrowing of the direct gap at fixed momentum coupling: the whole optical
# narrowing is put into the k.p denominator. Its phonon-induced part need not
# change the masses this way, so the shift of the gammas is an upper estimate
shift = e_p * (1 / gap_warm - 1 / gap_cold)
gam_warm = gam + shift * np.array([1 / 3, 1 / 6, 1 / 6])
for n in np.vstack([axes, general]):
    numeric = multiband(k_tiny * n, lmn8, delta_so, gap_warm, e_p)
    formula = H0 * closed_form(k_tiny * n, gam_warm)
    assert np.max(np.abs(numeric / formula - 1)) < 1e-3
C2_warm = 12 * (gam_warm[2]**2 - gam_warm[1]**2)

# tetragonal strain at k = 0
b_def = -2.0                                                   # eV, rough; values usually quoted for germanium are larger in magnitude
strain = np.array([-0.001, -0.001, 0.0007])
H_strain = sum(b_def * strain[i] * (J[i] @ J[i] - 1.25 * np.eye(4))
               for i in range(3))
e_strain = np.linalg.eigvalsh(H_strain)
strain_split = e_strain[-1] - e_strain[0]
assert abs(strain_split - 2 * abs(b_def * (strain[2] - strain[0]))) < 1e-12

# ---------- printed numbers ----------
print("Inputs (rough, germanium regime): gamma1, gamma2, gamma3 =", *gam)
print(f"Split-off energy {delta_so:.2f} eV, low-temperature direct gap {gap_cold:.2f} eV")
print(f"Room-temperature direct gap {gap_warm:.2f} eV, momentum energy Ep {e_p:.1f} eV")
print(f"hbar^2/2m0 = {H0:.6f} eV nm^2")
print(f"Wavevector |k| = {k_size:.2f} 1/nm, hbar^2 k^2/2m0 = {1e3*H0*k_size**2:.4f} meV")
print(f"Thermal energy at 300 K = {1e3*const.k*300/const.e:.2f} meV")
print("L, M, N (units hbar^2/2m0) =", *lmn6)
print(f"A = {A:.2f}, |B| = {B:.2f}, C^2 = {C2:.2f}, |C| = {np.sqrt(C2):.3f}"
      " (C^2 in (hbar^2/2m0)^2, others in hbar^2/2m0)")
print(f"|C| in eV nm^2 = {np.sqrt(C2)*H0:.4f}; |C| in Hartree units = {np.sqrt(C2)/2:.3f}")
print(f"C^2 recovered from 6-band spectrum = {recovered[0]:.3f}, "
      f"from 8-band = {recovered[1]:.3f}")
print(f"Largest closed-form deviation, 200 random parameter sets = {worst:.1e}")
print(f"Sets with both masses positive everywhere = {positive_count} of 200")
print(f"Growth of error on doubling k: 6-band {growth[0]:.3f}, 8-band {growth[1]:.3f}")
names = ["[100]", "[110]", "[111]", "[122]"]
for name, n in zip(names, np.vstack([axes, general])):
    e = closed_form(n, gam)
    print(f"{name}: f/k^4 = {warp(n):.4f}, root/k^2 = {(e[1]-e[0])/2:.4f}, "
          f"heavy mass {1/e[0]:.4f} m0, light mass {1/e[1]:.4f} m0")
kg = k_size * general
d_num = [float(d.subs({kx: kg[0], ky: kg[1], kz: kg[2]})) for d in d_sym]
print("[122] d1..d5 in 1/nm^2:", *[f"{d:.6f}" for d in d_num])
print("Hole energies in meV at this |k|, heavy / light:")
for name, n in zip(names, np.vstack([axes, general])):
    four = 1e3 * H0 * closed_form(k_size * n, gam)
    six = 1e3 * multiband(k_size * n, lmn6, delta_so)
    eight = 1e3 * multiband(k_size * n, lmn8, delta_so, gap_cold, e_p)
    warm = 1e3 * H0 * closed_form(k_size * n, gam_warm)
    print(f"{name}: 4-band {four[0]:.3f} / {four[1]:.3f}, "
          f"6-band {six[0]:.3f} / {six[1]:.3f}, "
          f"8-band {eight[0]:.3f} / {eight[1]:.3f}")
    print(f"   4-band with full-narrowing gammas {warm[0]:.3f} / {warm[1]:.3f}")
print("Gammas if the full gap narrowing enters the k.p denominator (upper estimate):", *[f"{x:.3f}" for x in gam_warm])
print(f"With these gammas C^2 = {C2_warm:.2f}, |C| = {np.sqrt(C2_warm):.3f}")
print(f"Strain in plane {strain[0]:.4f}, along z {strain[2]:.4f}, "
      f"deformation potential b = {b_def:.1f} eV")
print(f"Four-band strain splitting at k = 0: {1e3*strain_split:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
Inputs (rough, germanium regime): gamma1, gamma2, gamma3 = 13.0 4.0 5.5
Split-off energy 0.30 eV, low-temperature direct gap 0.90 eV
Room-temperature direct gap 0.80 eV, momentum energy Ep 26.0 eV
hbar^2/2m0 = 0.038100 eV nm^2
Wavevector |k| = 0.20 1/nm, hbar^2 k^2/2m0 = 1.5240 meV
Thermal energy at 300 K = 25.85 meV
L, M, N (units hbar^2/2m0) = -29.0 -5.0 -33.0
A = -13.00, |B| = 8.00, C^2 = 171.00, |C| = 13.077 (C^2 in (hbar^2/2m0)^2, others in hbar^2/2m0)
|C| in eV nm^2 = 0.4982; |C| in Hartree units = 6.538
C^2 recovered from 6-band spectrum = 170.999, from 8-band = 170.999
Largest closed-form deviation, 200 random parameter sets = 7.7e-14
Sets with both masses positive everywhere = 100 of 200
Growth of error on doubling k: 6-band 16.006, 8-band 15.992
[100]: f/k^4 = 0.0000, root/k^2 = 8.0000, heavy mass 0.2000 m0, light mass 0.0476 m0
[110]: f/k^4 = 0.2500, root/k^2 = 10.3320, heavy mass 0.3748 m0, light mass 0.0429 m0
[111]: f/k^4 = 0.3333, root/k^2 = 11.0000, heavy mass 0.5000 m0, light mass 0.0417 m0
[122]: f/k^4 = 0.2963, root/k^2 = 10.7083, heavy mass 0.4363 m0, light mass 0.0422 m0
[122] d1..d5 in 1/nm^2: 0.030792 0.015396 0.015396 -0.011547 0.006667
Hole energies in meV at this |k|, heavy / light:
[100]: 4-band 7.620 / 32.004, 6-band 7.620 / 30.975, 8-band 7.620 / 30.063
   4-band with full-narrowing gammas 7.620 / 35.673
[110]: 4-band 4.066 / 35.558, 6-band 4.008 / 33.888, 8-band 4.007 / 32.929
   4-band with full-narrowing gammas 4.079 / 39.214
[111]: 4-band 3.048 / 36.576, 6-band 3.048 / 34.605, 8-band 3.048 / 33.632
   4-band with full-narrowing gammas 3.048 / 40.245
[122]: 4-band 3.493 / 36.131, 6-band 3.472 / 34.288, 8-band 3.472 / 33.321
   4-band with full-narrowing gammas 3.499 / 39.794
Gammas if the full gap narrowing enters the k.p denominator (upper estimate): 14.204 4.602 6.102
With these gammas C^2 = 192.67, |C| = 13.880
Strain in plane -0.0010, along z 0.0007, deformation potential b = -2.0 eV
Four-band strain splitting at k = 0: 6.80 meV
finished without a failed check
```
